# Orientation dependence of 1s to 3d quadrupole absorption at octahedral sites: verification in Python

```python
"""
Quadrupole 1s -> 3d absorption at an octahedral site.
Result under test, in units of the total 3d quadrupole strength:
    g_eg = 2 S,  g_t2g = 1 - 2 S,  S = sum_i (e_i q_i)^2,
with e the unit polarization, q the unit beam direction, e.q = 0, and
components along the cube axes. When the light turns by phi about z with
e and q in the xy plane: g_eg = sin^2(2 phi), g_t2g = cos^2(2 phi).
The orbitals are obtained by diagonalizing the field of six point charges.
Atomic units are used inside; printed numbers are in eV and angstrom.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

HARTREE_EV = const.value("Hartree energy in eV")
BOHR_ANG = const.value("Bohr radius") * 1e10
ALPHA = const.fine_structure

# Quadrature on the unit sphere
cos_t, weight_t = np.polynomial.legendre.leggauss(24)
azimuth = 2 * np.pi * np.arange(48) / 48
ct, az = [g.ravel() for g in np.meshgrid(cos_t, azimuth, indexing="ij")]
st = np.sqrt(1 - ct**2)
n = np.array([st * np.cos(az), st * np.sin(az), ct])
w = np.repeat(weight_t, 48) * 2 * np.pi / 48

# l = 2 functions of definite m, normalized by quadrature
plus, minus = n[0] + 1j * n[1], n[0] - 1j * n[1]
Y2 = np.array([plus**2, plus * n[2], 3 * n[2]**2 - 1, minus * n[2], minus**2])
Y2 = Y2 / np.sqrt((abs(Y2)**2 @ w))[:, None]

# Repulsion from six unit negative charges at distance 1, on a shell r = 0.3
charges = np.vstack([np.eye(3), -np.eye(3)])
field = sum(1 / np.linalg.norm(0.3 * n - c[:, None], axis=0) for c in charges)
levels, vectors = np.linalg.eigh((Y2.conj() * w * field) @ Y2.T)
assert np.ptp(levels[:3]) < 1e-11 and np.ptp(levels[3:]) < 1e-11
assert levels[3] - levels[2] > 1e-3
orbitals = vectors.T @ Y2          # first three: t2g, last two: eg

# p states stay degenerate, and the field does not mix p with d
Y1 = np.sqrt(3 / (4 * np.pi)) * n
p_block = (Y1 * w * field) @ Y1.T
assert np.allclose(p_block, p_block[0, 0] * np.eye(3), atol=1e-11)
assert np.max(abs((Y1 * w * field) @ Y2.T)) < 1e-11

# Angular part of <d| r_i r_j |1s>
tensor = np.einsum("aN,iN,jN,N->aij", orbitals.conj(), n, n, w)
tensor = tensor / np.sqrt(4 * np.pi)


def strengths(e, q):
    """t2g and eg strengths from the integrals, times 15."""
    s = 15 * abs(np.einsum("aij,i,j->a", tensor, e, q))**2
    return s[:3].sum(), s[3:].sum()


def eg_formula(e, q):
    return 2 * np.sum((e * q)**2)


def turn(v, phi):
    c, s = np.cos(phi), np.sin(phi)
    return np.array([c * v[0] - s * v[1], s * v[0] + c * v[1], v[2]])


rng = np.random.default_rng(4)


def random_light():
    frame = np.linalg.qr(rng.normal(size=(3, 3)))[0]
    return frame[:, 0], frame[:, 1]


# Orientation law and its harmonics under rotation about z
phis = 2 * np.pi * np.arange(16) / 16
for trial in range(12):
    e, q = random_light()
    t2g, eg = strengths(e, q)
    assert abs(eg - eg_formula(e, q)) < 1e-11
    assert abs(t2g - 1 + eg_formula(e, q)) < 1e-11
    curve = np.array([strengths(turn(e, p), turn(q, p))[1] for p in phis])
    harmonics = np.fft.rfft(curve) / 16
    assert np.max(abs(harmonics[[1, 2, 3, 5, 6, 7, 8]])) < 1e-11
    perp2 = (1 - e[2]**2) * (1 - q[2]**2)
    phase = 2 * np.arctan2(e[1], e[0]) + 2 * np.arctan2(q[1], q[0])
    law = 3 * (e[2] * q[2])**2 + perp2 * (1 + np.cos(4 * phis + phase)) / 2
    assert np.allclose(curve, law, atol=1e-11)

X, Y, Z = np.eye(3)
for p in np.linspace(0, np.pi, 13):
    t2g, eg = strengths(turn(X, p), turn(Y, p))
    assert abs(eg - np.sin(2 * p)**2) < 1e-11
    assert abs(t2g - np.cos(2 * p)**2) < 1e-11
    assert strengths(Z, turn(X, p))[1] < 1e-11   # polarization on the axis
    assert strengths(turn(X, p), Z)[1] < 1e-11   # beam on the axis

# Powder average: all beam directions, two perpendicular polarizations
e_theta = np.array([ct * np.cos(az), ct * np.sin(az), -st])
e_phi = np.array([-np.sin(az), np.cos(az), 0 * az])
powder = np.zeros(5)
for pol in (e_theta, e_phi):
    amp = np.einsum("aij,iN,jN->aN", tensor, pol, n)
    powder += 15 * (abs(amp)**2 @ w) / (8 * np.pi)
powder_t2g, powder_eg = powder[:3].sum(), powder[3:].sum()
assert abs(powder_t2g - 3 / 5) < 1e-11 and abs(powder_eg - 2 / 5) < 1e-11


# Radial functions and integrals over all space
def radial_1s(r, zeta):
    return 2 * zeta**1.5 * np.exp(-zeta * r)


def radial_3d(r, zeta):
    return (2 * zeta)**3.5 / np.sqrt(720) * r**2 * np.exp(-zeta * r)


def radial_integral(z1, z3):
    norm = 2 * z1**1.5 * (2 * z3)**3.5 / np.sqrt(720)
    return norm * 720 / (z1 + z3)**7


def radial_grid(decay):
    x, wx = np.polynomial.laguerre.laggauss(40)
    return x / decay, wx * np.exp(x) / decay


def project(values, r, wr, z3):
    """Overlap of the five 3d orbitals with values on the (r, angle) grid."""
    radial = wr * r**2 * radial_3d(r, z3)
    return np.einsum("aN,N,r,rN->a", orbitals.conj(), w, radial, values)


# Momentum form against quadrupole form, hydrogenic ion of charge 20
charge = 20.0
omega_h = charge**2 / 2 * (1 - 1 / 9)
r, wr = radial_grid(charge * 4 / 3)
points = r[None, :, None] * n[:, None, :]
e, q = random_light()
step = 1e-4


def psi_1s(pts):
    return radial_1s(np.linalg.norm(pts, axis=0), charge) / np.sqrt(4 * np.pi)


shift = step * e[:, None, None]
slope = (psi_1s(points + shift) - psi_1s(points - shift)) / (2 * step)
k_dot_r = ALPHA * omega_h * np.einsum("i,irN->rN", q, points)
amp = project(k_dot_r * slope, r, wr, charge / 3)
area_momentum = 4 * np.pi**2 * ALPHA / omega_h * abs(amp)**2
R_h = radial_integral(charge, charge / 3)
area_formula = np.pi**2 * (ALPHA * omega_h)**3 * R_h**2 / 15
# tolerance set by the finite-difference step
assert abs(area_momentum.sum() / area_formula - 1) < 1e-5
eg_part = area_momentum[3:].sum() / area_formula
assert abs(eg_part - eg_formula(e, q)) < 1e-5

# Worked example: chosen model parameters
zeta_1s, zeta_3d = 20.0, 3.0       # inverse bohr
E_t2g, E_eg = 5000.0, 5002.0       # eV
width = 1.0                        # eV, full width at half maximum
electrons = 2
R = radial_integral(zeta_1s, zeta_3d)
R_quad = quad(lambda s: radial_3d(s, zeta_3d) * s**4 * radial_1s(s, zeta_1s),
              0, 4, epsabs=1e-14, epsrel=1e-10, limit=200)[0]
assert abs(R / R_quad - 1) < 1e-8


def full_area(energy_ev):
    """Area in hartree bohr^2 of a line that carries all the strength."""
    omega = energy_ev / HARTREE_EV
    return electrons * np.pi**2 * (ALPHA * omega)**3 * R**2 / 15


to_ev_ang2 = HARTREE_EV * BOHR_ANG**2
A_t2g, A_eg = [full_area(E) * to_ev_ang2 for E in (E_t2g, E_eg)]

# Complete plane wave instead of its first-order term
k_size = ALPHA * E_t2g / HARTREE_EV
r, wr = radial_grid(zeta_1s + zeta_3d)
points = r[None, :, None] * n[:, None, :]
core = radial_1s(r, zeta_1s)[:, None] / np.sqrt(4 * np.pi)
ratios = []
for trial in range(4):
    e, q = random_light()
    gradient = -zeta_1s * (e @ n)[None, :] * core
    phase = k_size * np.einsum("i,irN->rN", q, points)
    full = abs(project(np.exp(1j * phase) * gradient, r, wr, zeta_3d))**2
    first = abs(project(phase * gradient, r, wr, zeta_3d))**2
    assert abs(full[3:].sum() / full.sum() - eg_formula(e, q)) < 1e-8
    ratios.append(full.sum() / first.sum())
assert np.ptp(ratios) < 1e-8


def lorentz(x):
    return width / (2 * np.pi) / (x**2 + width**2 / 4)


print("MODEL INPUT")
print(f"1s exponent = {zeta_1s / BOHR_ANG:.4f} 1/angstrom ({zeta_1s:.0f} 1/bohr)")
print(f"3d exponent = {zeta_3d / BOHR_ANG:.4f} 1/angstrom ({zeta_3d:.0f} 1/bohr)")
print(f"t2g line = {E_t2g:.1f} eV, eg line = {E_eg:.1f} eV")
print(f"full width at half maximum = {width:.1f} eV")
print(f"number of 1s electrons = {electrons}")
print("RADIAL PART AND LINE AREAS")
print(f"radial integral R = {R * BOHR_ANG**2:.4e} angstrom^2 ({R:.4e} bohr^2)")
print(f"photon wave number at t2g line = {k_size / BOHR_ANG:.4f} 1/angstrom")
print(f"area for g_t2g = 1: {A_t2g:.4e} eV angstrom^2")
print(f"  same in atomic units: {full_area(E_t2g):.4e} hartree bohr^2")
print(f"area for g_eg = 1: {A_eg:.4e} eV angstrom^2")
print(f"area ratio eg/t2g at full strength = {A_eg / A_t2g:.5f}")
print(f"intensity, full plane wave / first order = {ratios[0]:.4f}")
print("ROTATION ABOUT z, BOTH e AND q IN THE xy PLANE")
print("phi(deg) g_t2g g_eg area_t2g area_eg(eV angstrom^2) centroid(eV)")
for deg in (0, 15, 22.5, 30, 45, 90):
    p = np.radians(deg)
    t2g, eg = strengths(turn(X, p), turn(Y, p))
    a_t, a_e = A_t2g * t2g, A_eg * eg
    centroid = (a_t * E_t2g + a_e * E_eg) / (a_t + a_e)
    simple = E_t2g + (E_eg - E_t2g) * np.sin(2 * p)**2
    assert abs(centroid - simple) < 2e-3   # unequal cubes of the energies
    print(f"{deg:5.1f} {t2g:.4f} {eg:.4f} {a_t:.4e} {a_e:.4e} {centroid:.3f}")
print("CROSS SECTION WITH LORENTZIAN LINES (angstrom^2)")
print("phi(deg)  at t2g line  at eg line")
for deg in (0, 22.5, 45):
    p = np.radians(deg)
    t2g, eg = strengths(turn(X, p), turn(Y, p))
    sigma = [A_t2g * t2g * lorentz(E - E_t2g) + A_eg * eg * lorentz(E - E_eg)
             for E in (E_t2g, E_eg)]
    print(f"{deg:5.1f}  {sigma[0]:.4e}  {sigma[1]:.4e}")
print("TILTED GEOMETRIES (g_eg at phi = 0, 22.5, 45 deg)")
c60, s60 = np.cos(np.pi / 3), np.sin(np.pi / 3)
tilted = [("A: e=(sin60,0,cos60), q=(0,1,0)",
           np.array([s60, 0, c60]), Y),
          ("B: e=(-cos60,0,sin60), q=(sin60,0,cos60)",
           np.array([-c60, 0, s60]), np.array([s60, 0, c60]))]
for label, e, q in tilted:
    vals = [strengths(turn(e, p), turn(q, p))[1]
            for p in np.radians([0, 22.5, 45])]
    print(label)
    print("   g_eg = " + ", ".join(f"{v:.5f}" for v in vals))
print("AVERAGES")
print(f"powder: g_t2g = {powder_t2g:.4f}, g_eg = {powder_eg:.4f}")
plane = np.mean([strengths(turn(X, p), turn(Y, p)) for p in phis], axis=0)
assert np.allclose(plane, 0.5, atol=1e-11)
print(f"in-plane rotation: g_t2g = {plane[0]:.4f}, g_eg = {plane[1]:.4f}")
print("PASS")
```

Output:

```
MODEL INPUT
1s exponent = 37.7945 1/angstrom (20 1/bohr)
3d exponent = 5.6692 1/angstrom (3 1/bohr)
t2g line = 5000.0 eV, eg line = 5002.0 eV
full width at half maximum = 1.0 eV
number of 1s electrons = 2
RADIAL PART AND LINE AREAS
radial integral R = 2.0887e-04 angstrom^2 (7.4589e-04 bohr^2)
photon wave number at t2g line = 2.5339 1/angstrom
area for g_t2g = 1: 1.3449e-05 eV angstrom^2
  same in atomic units: 1.7650e-06 hartree bohr^2
area for g_eg = 1: 1.3465e-05 eV angstrom^2
area ratio eg/t2g at full strength = 1.00120
intensity, full plane wave / first order = 0.9798
ROTATION ABOUT z, BOTH e AND q IN THE xy PLANE
phi(deg) g_t2g g_eg area_t2g area_eg(eV angstrom^2) centroid(eV)
  0.0 1.0000 0.0000 1.3449e-05 1.6564e-31 5000.000
 15.0 0.7500 0.2500 1.0087e-05 3.3663e-06 5000.500
 22.5 0.5000 0.5000 6.7246e-06 6.7327e-06 5001.001
 30.0 0.2500 0.7500 3.3623e-06 1.0099e-05 5001.500
 45.0 0.0000 1.0000 2.7336e-31 1.3465e-05 5002.000
 90.0 1.0000 0.0000 1.3449e-05 1.6581e-31 5000.000
CROSS SECTION WITH LORENTZIAN LINES (angstrom^2)
phi(deg)  at t2g line  at eg line
  0.0  8.5620e-06  5.0365e-07
 22.5  4.5331e-06  4.5380e-06
 45.0  5.0425e-07  8.5723e-06
TILTED GEOMETRIES (g_eg at phi = 0, 22.5, 45 deg)
A: e=(sin60,0,cos60), q=(0,1,0)
   g_eg = 0.00000, 0.37500, 0.75000
B: e=(-cos60,0,sin60), q=(sin60,0,cos60)
   g_eg = 0.75000, 0.65625, 0.56250
AVERAGES
powder: g_t2g = 0.6000, g_eg = 0.4000
in-plane rotation: g_t2g = 0.5000, g_eg = 0.5000
PASS
```
